# Appendix: Power limit and optimum gate bias of an off-state shunt FET stack

A stack of $N$ field-effect transistors connects a transmission line to ground. In the off state it must hold off the line voltage without conducting and without gate breakdown. The two requirements limit the voltage from opposite sides of the gate bias. Their balance fixes the best bias, and the voltage limit then gives the power limit, first for a matched line and then for a line that ends in a mismatched antenna.

## 1. Premises and conventions

**Devices.** The transistors are identical n-channel devices, symmetric under exchange of source and drain. In the off state each one is represented by three constant capacitances: $C$ between gate and source, $C$ between gate and drain, and $C_{ds}$ between drain and source. The body of the silicon-on-insulator (SOI) film adds no further current path.

**Stack.** The devices are in series. No RF current leaves the internal nodes toward the substrate or through the resistors that set their DC potential. All source and drain nodes have zero mean potential.

**Gate bias.** Each gate is connected to the control voltage $V_c$ through a conductance $G$. The gates are RF-floating, which means the limit $G/(\omega C)\to 0$ at angular frequency $\omega$. The gates have no leakage current.

**Off condition.** A device does not conduct as long as both its gate-source voltage $v_{gs}$ and its gate-drain voltage $v_{gd}$ are at most the threshold $V_t$. The threshold is a signed quantity.

**Breakdown condition.** The junction between gate and channel ends holds as long as $v_{gs}$ and $v_{gd}$ both lie between $-V_B$ and $+V_B$, where $V_B>0$ is the breakdown magnitude. The threshold satisfies $-V_B<V_t<V_B$. The drain-source path withstands voltages of magnitude up to $V_B+V_t$.

**Signals.** The line voltage at the stack is sinusoidal and in steady state, $v(t)=V_p\cos\omega t$, with peak value $V_p$. Phasors are peak phasors with time factor $e^{j\omega t}$. The line is lossless with real characteristic impedance $Z_0$.

## 2. Gate potential of one device

Let $U_s$, $U_d$ and $U_g$ be the RF phasors of source, drain and gate, all referred to ground. The control voltage has no RF part, so the currents leaving the gate node satisfy

$$
j\omega C(U_g-U_s)+j\omega C(U_g-U_d)+G\,U_g=0 .
$$

Solving for the gate phasor gives

$$
U_g=\frac{j\omega C\,(U_s+U_d)}{2j\omega C+G}\;\longrightarrow\;\frac{U_s+U_d}{2}
\qquad\text{for } \frac{G}{\omega C}\to 0 .
$$

The RF potential of a floating gate is therefore the midpoint between source and drain.

The mean gate potential follows from the same node. In steady state the charge on each capacitor is periodic, so the capacitor currents average to zero over a period. The mean current through $G$ must then vanish too, and for every $G>0$ the mean gate potential equals $V_c$. This value is kept in the limit. The instantaneous gate potential is

$$
v_g(t)=V_c+\frac{u_s(t)+u_d(t)}{2},
$$

where $u_s$ and $u_d$ are the instantaneous source and drain potentials.

## 3. Voltage division along the stack

In the floating limit no RF current flows through the gate bias conductance. The two gate capacitances of a device then carry the same current and act as a series pair of value $C/2$. Together with $C_{ds}$ they form the off-state capacitance

$$
C_{\text{off}}=C_{ds}+\frac{C}{2}.
$$

No RF current leaves the internal nodes, so all $N$ devices carry the same current. Their capacitances are equal, hence so are their RF voltages:

$$
u_d(t)-u_s(t)=\frac{v(t)}{N}.
$$

Inserting the gate potential of Section 2 gives the two control voltages of every device:

$$
v_{gs}=v_g-u_s=V_c+\frac{u_d-u_s}{2}=V_c+\frac{v(t)}{2N},
$$

$$
v_{gd}=v_g-u_d=V_c-\frac{u_d-u_s}{2}=V_c-\frac{v(t)}{2N}.
$$

The position of the device in the stack has dropped out. Each of the $2N$ gate junctions sees the mean value $V_c$ and an RF amplitude $V_p/(2N)$.

## 4. The two voltage limits

Over one period $v(t)$ covers the interval from $-V_p$ to $V_p$. Both $v_{gs}$ and $v_{gd}$ therefore cover the same interval,

$$
V_c-\frac{V_p}{2N}\;\le\; v_{gs},\,v_{gd}\;\le\; V_c+\frac{V_p}{2N}.
$$

The upper end must not exceed the threshold:

$$
V_c+\frac{V_p}{2N}\le V_t
\quad\Longleftrightarrow\quad
\frac{V_p}{2N}\le V_t-V_c .
$$

The lower end must not pass the breakdown voltage:

$$
V_c-\frac{V_p}{2N}\ge -V_B
\quad\Longleftrightarrow\quad
\frac{V_p}{2N}\le V_B+V_c .
$$

Breakdown at positive gate voltage sets no further limit, because the first condition keeps both voltages at or below $V_t$, which is less than $V_B$.

Both conditions hold together if and only if

$$
V_p\le 2N\,m(V_c),\qquad m(V_c)=\min\left(V_t-V_c,\;V_B+V_c\right).
$$

A nonnegative amplitude exists for $-V_B\le V_c\le V_t$, and the bias is taken from this interval.

## 5. Optimum gate bias

The smaller of two real numbers $a$ and $b$ can be written as

$$
\min(a,b)=\frac{a+b}{2}-\frac{|a-b|}{2}.
$$

With $a=V_t-V_c$ and $b=V_B+V_c$, the sum $a+b=V_B+V_t$ does not depend on the bias, while the difference is $a-b=V_t-V_B-2V_c$. Thus

$$
m(V_c)=\frac{V_B+V_t}{2}-\left|V_c+\frac{V_B-V_t}{2}\right| .
$$

The first term is fixed, and the second is zero at one bias and reduces $m$ at every other. The maximum is unique:

$$
\boxed{V_c^{\ast}=-\frac{V_B-V_t}{2}},\qquad m(V_c^{\ast})=\frac{V_B+V_t}{2}.
$$

The optimum bias is the centre of the permitted gate window from $-V_B$ to $V_t$. It is negative because $V_t<V_B$. A bias above $V_c^{\ast}$ makes conduction the first limit to be reached, and a bias below it makes breakdown the first limit.

The largest permitted peak voltage across the stack is

$$
V_{p,\max}=2N\,m(V_c^{\ast})=N\,(V_B+V_t).
$$

Each device then has a drain-source amplitude $V_B+V_t$, the value admitted in the premises.

## 6. Power limit on a matched line

On a matched line the stack voltage is that of a single forward wave. The current of this wave is $v(t)/Z_0$, and its mean power is

$$
P=\frac{1}{2\pi}\int_0^{2\pi}\frac{V_p^2\cos^2\tau}{Z_0}\,d\tau=\frac{V_p^2}{2Z_0},
\qquad \tau=\omega t .
$$

Inserting $V_{p,\max}$ gives

$$
\boxed{P_{\text{match}}=\frac{N^2\,(V_B+V_t)^2}{2Z_0}} .
$$

The signed threshold covers both device types. A positive $V_t$ widens the window, and a negative $V_t$ narrows it to $V_B-|V_t|$.

## 7. Correction for the standing wave

### Peak voltage at the stack

Let a line section of length $d$ join the stack node to an antenna with reflection coefficient $\Gamma_L=\rho e^{j\varphi}$, where $0\le\rho<1$. Let $V^+$ be the phasor of the forward wave in this section, taken at the stack node. The wave travels to the antenna and back, which adds the phase $-2\beta d$, where $\beta$ is the phase constant. The reflection coefficient seen at the node is

$$
\Gamma=\rho e^{j\theta},\qquad \theta=\varphi-2\beta d .
$$

The node voltage is the sum of the forward and the reflected wave, so

$$
V_p=|V^+|\,|1+\rho e^{j\theta}|=|V^+|\sqrt{1+\rho^2+2\rho\cos\theta}.
$$

For given $\rho$ the root is largest at $\cos\theta=1$, where it equals $1+\rho$. If the phase of the antenna reflection is free, the stack must withstand

$$
V_p=(1+\rho)\,|V^+|=(1+\rho)\sqrt{2Z_0P^+},
\qquad P^+=\frac{|V^+|^2}{2Z_0},
$$

where $P^+$ is the forward power in the section between stack and antenna. With this definition the relation does not require the stack current to be small, since the stack and the start of the section share the same voltage. If the stack current is zero, voltage and current are continuous across the node, and $P^+$ is also the forward power on the generator side.

### Forward power limit

The voltage limit of Section 5 does not involve the load. The optimum bias therefore stays at $V_c^{\ast}$. Setting $(1+\rho)\sqrt{2Z_0P^+}=N(V_B+V_t)$ and solving for the power gives

$$
\boxed{P^+_{\max}=\frac{N^2\,(V_B+V_t)^2}{2Z_0\,(1+\rho)^2}} .
$$

This is the largest forward power that is permitted for every phase $\theta$. For a known phase, $(1+\rho)^2$ is replaced by $1+\rho^2+2\rho\cos\theta$.

### Delivered power limit

With the phase of $V^+$ set to zero, the voltage and the current toward the antenna at the node are

$$
v=|V^+|\left[\cos\tau+\rho\cos(\tau+\theta)\right],\qquad
i=\frac{|V^+|}{Z_0}\left[\cos\tau-\rho\cos(\tau+\theta)\right].
$$

Their product is a difference of squares. Each squared cosine averages to $1/2$, so the mean power delivered to the antenna is

$$
P_L=\frac{|V^+|^2}{2Z_0}(1-\rho^2)=(1-\rho^2)\,P^+ .
$$

At the forward power limit this becomes

$$
P_{L,\max}=P_{\text{match}}\,\frac{1-\rho^2}{(1+\rho)^2}
=P_{\text{match}}\,\frac{1-\rho}{1+\rho}.
$$

The voltage standing-wave ratio is $S=(1+\rho)/(1-\rho)$, which inverts to $\rho=(S-1)/(S+1)$ and $1+\rho=2S/(S+1)$. The two limits take the forms

$$
P^+_{\max}=P_{\text{match}}\left(\frac{S+1}{2S}\right)^2,
\qquad
P_{L,\max}=\frac{P_{\text{match}}}{S}.
$$

For $S=1$ both return the matched result. For $S\to\infty$ the forward limit tends to $P_{\text{match}}/4$, because the peak voltage doubles, while the delivered limit tends to zero.

## 8. Bias error and number of devices

Let the bias be $V_c=V_c^{\ast}+\delta$ with $|\delta|\le (V_B+V_t)/2$. Section 5 then gives $m=(V_B+V_t)/2-|\delta|$. The permitted power is proportional to $m^2$, so

$$
\frac{P^+_{\max}(\delta)}{P^+_{\max}(0)}=\left(1-\frac{2|\delta|}{V_B+V_t}\right)^2 .
$$

The loss is of first order in $|\delta|$ and equal for both signs of the error.

For a required forward power $P^+$ at the optimum bias, the condition $V_p\le N(V_B+V_t)$ gives the number of devices as the smallest integer that satisfies

$$
N\ge\frac{(1+\rho)\sqrt{2Z_0P^+}}{V_B+V_t}.
$$

## 9. Numerical illustration: SOI stack at a mismatched antenna

A model SOI stack has $N=$ 12 devices on a line with $Z_0=$ 50 Ω. The antenna has a standing-wave ratio $S=$ 4 with free phase, and the required forward power is 5 W. The device parameters are assumed: breakdown magnitude $V_B=$ 3.5 V and threshold $V_t=$ 0.3 V. The results below belong to this model.

**Bias and voltage limit.** The optimum gate bias is $V_c^{\ast}=$ −1.60 V. The stack withstands a peak voltage of 45.6 V.

**Power limits.** The antenna reflection magnitude is $\rho=(S-1)/(S+1)=$ 0.600. The formulas of Sections 6 and 7 give:

| Quantity | Limit in W |
|---|---|
| Matched line, $P_{\text{match}}$ | 20.8 |
| Forward power, mismatched antenna, $P^+_{\max}$ | 8.12 |
| Delivered power, mismatched antenna, $P_{L,\max}$ | 5.20 |

**Operation at the required power.** A forward power of 5 W has a peak voltage of 22.4 V on a matched line. The standing wave raises the worst-case peak at the stack to 35.8 V. Each gate junction then swings between −3.09 V and −0.109 V, which lies inside the permitted window from $-V_B$ to $V_t$.

**Number of devices.** The required power needs at least 10 devices with the standing-wave correction. The uncorrected peak voltage would give 6 devices, and such a stack would exceed its voltage limit at the worst-case phase.

**Bias error.** A bias error of 0.2 V in either direction multiplies the forward power limit by 0.801. The limit of the stack with 12 devices becomes 6.50 W, which still exceeds the required power.